# Nonexponential recombination of a donor electron with randomly placed neutral acceptors: a program that tests the result

```python
"""
Survival of a donor electron among randomly placed neutral acceptors.
Result under test:
    S(t) = exp(-eta*g(W0*t)),  eta = pi*N*a^3/2,
    g(tau) = integral_0^inf x^2 [1-exp(-tau*exp(-x))] dx,
for pair rates W(r) = W0*exp(-2r/a) and acceptor density N.
Long times, L = ln(tau):
    g = [(L+gamma)^3 + (pi^2/2)(L+gamma) + 2*zeta(3)]/3 + remainder,
    0 < remainder < 2*exp(-tau)/tau^3.
Lengths are in nm, times in microseconds, energies in eV.
Orbit radii, mass and permittivity are rough values for p-type GaAs.
W0 is illustrative: with these orbits, the GaAs matrix element gives a
distant-pair prefactor near 6e8 s^-1, about six times the value used.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

a = 10.0                 # donor Bohr radius, nm
N_cm = 1.0e16            # neutral acceptors, cm^-3
N = N_cm * 1e-21         # the same, nm^-3
W0 = 100.0               # contact rate, 1/us
donors_cm = 1.0e14       # donors, cm^-3
hole_radius = 2.0        # acceptor orbit radius, nm
kappa = 12.9             # relative permittivity
mass = 0.067             # conduction mass / electron mass
temperature = 2.0        # K
growth_temperature = 900.0   # K, impurities freeze in place
gap = 1.5                # photon energy scale, eV
capture_cm3 = 1.0e-6     # electron capture coefficient, cm^3/s
eta = np.pi * N * a**3 / 2


def g(tau):
    """Dimensionless recombination volume, by quadrature."""
    middle = max(np.log(tau), 0.0) + 2.0

    def integrand(x):
        return -x**2 * np.expm1(-tau * np.exp(-x))
    return (quad(integrand, 0, middle, epsabs=1e-12, limit=200)[0]
            + quad(integrand, middle, middle + 60,
                   epsabs=1e-12, limit=200)[0])


def survival(t):
    return np.exp(-eta * g(W0 * t))


def decay_rate(t):
    """-d ln S/dt in 1/us, by quadrature."""
    tau = W0 * t
    middle = max(np.log(tau), 0.0) + 2.0

    def integrand(x):
        return x**2 * np.exp(-x - tau * np.exp(-x))
    total = (quad(integrand, 0, middle, epsabs=1e-15, limit=200)[0]
             + quad(integrand, middle, middle + 60,
                    epsabs=1e-15, limit=200)[0])
    return eta * W0 * total


def g_long(tau):
    shifted = np.log(tau) + np.euler_gamma
    return (shifted**3 + np.pi**2 / 2 * shifted + 2 * float(mp.zeta(3))) / 3


# --- Series, long-time law and remainder bounds, high precision ---
mp.mp.dps = 30
breaks = [0, 1, 2, 4, 6, 9, 13, 20, 30, 50, 80, 120]
for tau in (mp.mpf(1) / 2, mp.mpf(5), mp.mpf(10)):
    g_def = mp.quad(lambda x: -x**2 * mp.expm1(-tau * mp.exp(-x)), breaks)
    slope_def = tau * mp.quad(
        lambda x: x**2 * mp.exp(-x - tau * mp.exp(-x)), breaks)
    series = 2 * mp.fsum((-1)**(k + 1) * tau**k / (mp.factorial(k) * k**3)
                         for k in range(1, 100))
    assert abs(g_def - series) < mp.mpf("1e-15")
    shifted = mp.log(tau) + mp.euler
    cubic = (shifted**3 + mp.pi**2 / 2 * shifted + 2 * mp.zeta(3)) / 3
    remainder = g_def - cubic
    assert 0 < remainder < 2 * mp.exp(-tau) / tau**3
    slope_gap = shifted**2 + mp.pi**2 / 6 - slope_def
    assert 0 < slope_gap < 2 * mp.exp(-tau) / tau**2
    if tau == 5:
        remainder_5 = float(remainder)
        bound_5 = float(2 * mp.exp(-tau) / tau**3)

# --- Random acceptors: summed rates and earliest waiting times ---
rng = np.random.default_rng(12345)
acceptors = 400
cell_radius = (3 * acceptors / (4 * np.pi * N))**(1 / 3)
total_rates, first_times = [], []
for batch in range(5):
    r = cell_radius * rng.random((4000, acceptors))**(1 / 3)
    rates = W0 * np.exp(-2 * r / a)
    total_rates.append(rates.sum(axis=1))
    waits = rng.exponential(size=rates.shape) / rates
    first_times.append(waits.min(axis=1))
total_rates = np.concatenate(total_rates)
first_times = np.concatenate(first_times)
samples = len(total_rates)
sampled = {}
for t in (0.1, 1.0, 10.0):
    s = survival(t)
    each = np.exp(-t * total_rates)
    error = each.std() / np.sqrt(samples)
    # A finite number of acceptors shifts S by about this amount.
    finite_shift = s * np.log(s)**2 / (2 * acceptors)
    assert abs(each.mean() - s) < 5 * error + 2 * finite_shift
    fraction = np.mean(first_times > t)
    count_error = np.sqrt(s * (1 - s) / samples)
    assert abs(fraction - s) < 5 * count_error + 2 * finite_shift
    sampled[t] = (each.mean(), fraction)

# --- Decay rate and convexity from finite differences ---
for t in (0.01, 1.0, 100.0):
    h = 1e-3 * t
    numeric = -(np.log(survival(t + h)) - np.log(survival(t - h))) / (2 * h)
    assert abs(numeric / decay_rate(t) - 1) < 1e-5
log_s = np.array([np.log(survival(t)) for t in np.linspace(0.1, 10, 40)])
assert np.all(np.diff(log_s, 2) > 0)
initial_rate = np.pi * N * a**3 * W0
tiny = 1e-6
assert abs(-np.log(survival(tiny)) / tiny / initial_rate - 1) < 1e-4

# --- Characteristic times ---
median = brentq(lambda t: survival(t) - 0.5, 1e-3, 100)
efold = brentq(lambda t: survival(t) - np.exp(-1), 1e-3, 100)
log_tau = np.linspace(-20, 40, 1201)
weights = np.array([np.exp(y - eta * g(np.exp(y))) for y in log_tau])
mean_time = weights.sum() * (log_tau[1] - log_tau[0]) / W0
inverse = 1 / total_rates
mean_error = inverse.std() / np.sqrt(samples)
assert abs(inverse.mean() - mean_time) < 5 * mean_error

# --- Neglected effects that change the survival curve ---
dr = 0.1
radius = (np.arange(1500) + 0.5) * dr


def grid_survival(t, rate, density_factor):
    lost = radius**2 * density_factor * -np.expm1(-rate * t)
    return np.exp(-4 * np.pi * N * lost.sum() * dr)


plain = W0 * np.exp(-2 * radius / a)
uniform = np.ones_like(radius)
for t in (1.0, 10.0):
    assert abs(grid_survival(t, plain, uniform) / survival(t) - 1) < 1e-4

# Electron amplitude averaged over a hole orbit of finite size.
alpha, beta = 1 / hole_radius, 1 / a
ds = 0.02
s_grid = (np.arange(4000) + 0.5) * ds
hole_weight = alpha**3 * s_grid**2 * np.exp(-alpha * s_grid) / 2 * ds


def primitive(d):
    return -(d / beta + 1 / beta**2) * np.exp(-beta * d)


amplitude = np.array([
    np.sum(hole_weight * (primitive(r + s_grid) - primitive(abs(r - s_grid)))
           / (2 * r * s_grid)) for r in radius])
contrast = 1 - (beta / alpha)**2
far_factor = contrast**-2
index = 600
r_far = radius[index]
far_law = far_factor * np.exp(-beta * r_far) * (
    1 - 4 * beta / (alpha**2 * contrast * r_far))
assert abs(amplitude[index] / far_law - 1) < 1e-3
finite_hole = W0 * (amplitude / far_factor)**2

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 / kappa   # eV nm
kB = sc.k / sc.e
pair_length = coulomb / (kB * growth_temperature)
pairing = np.where(radius > 0.4, np.exp(pair_length / radius), 0.0)
no_close = np.where(radius > a, 1.0, 0.0)
changes = {}
for t in (1.0, 10.0):
    base = grid_survival(t, plain, uniform)
    without_close = grid_survival(t, plain, no_close)
    assert 0 < np.log(without_close / base) <= 4 * np.pi * N * a**3 / 3 * 1.001
    changes[t] = [100 * (value / base - 1) for value in (
        grid_survival(t, finite_hole, uniform),
        grid_survival(t, plain, pairing),
        without_close,
        base**(1 - donors_cm / N_cm))]

# --- Neglected escape routes ---
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
mass_radius = bohr_nm * kappa / mass
assert abs(mass_radius / a - 1) < 0.05
binding = coulomb / (2 * a)
thermal_wave = 2 * np.pi * mass * sc.m_e * sc.k * temperature / sc.h**2
band_states_cm = 2 * thermal_wave**1.5 * 1e-6
thermal_rate = (capture_cm3 * band_states_cm / 2
                * np.exp(-binding / (kB * temperature)))
donor_spacing = (3 / (4 * np.pi * donors_cm * 1e-21))**(1 / 3)
ion_field = coulomb / donor_spacing**2                   # V/nm
scaled_field = ion_field / (2 * binding / a)
field_rate = (4 / scaled_field * np.exp(-2 / (3 * scaled_field))
              * 2 * binding * sc.e / sc.hbar)
distance = donor_spacing / a
transfer = 2 * binding * 2 / np.e * distance * np.exp(-distance)
mixing = (transfer / (coulomb / donor_spacing))**2
slowest = decay_rate(100.0) * 1e6
assert thermal_rate < 1e-3 * slowest and field_rate < 1e-3 * slowest

# --- Report ---
print(f"donor Bohr radius a = {a:.1f} nm")
print(f"a from mass {mass} and permittivity {kappa}: {mass_radius:.2f} nm")
print(f"acceptor density N = {N_cm:.1e} cm^-3")
print(f"donor density = {donors_cm:.1e} cm^-3")
print(f"contact rate W0 = {W0 * 1e6:.1e} s^-1")
print(f"eta = {eta:.6f}")
print(f"typical acceptor distance = {(3 / (4 * np.pi * N))**(1/3):.2f} nm")
print(f"initial decay rate = {initial_rate:.4f} us^-1")
print(f"remainder of g at tau=5: {remainder_5:.3e}, bound {bound_5:.3e}")
for t in (0.01, 0.1, 1.0, 10.0, 100.0):
    k, s = decay_rate(t), survival(t)
    reach = a / 2 * (np.log(W0 * t) + np.euler_gamma)
    sphere = np.exp(-4 * np.pi * N * reach**3 / 3)
    print(f"t = {t:g} us: W0 t = {W0*t:g}, g = {g(W0*t):.4f}, S = {s:.5f}")
    print(f"  decay rate k = {k:.5f} us^-1, local power k t = {k*t:.4f}")
    print(f"  photon rate k S = {k*s:.3e} us^-1 per donor")
    print(f"  empty sphere: radius {reach:.2f} nm, S = {sphere:.5f}")
print(f"long-time g at 1 us = {g_long(W0):.4f}")
print(f"exponential with initial rate, 1 us: {np.exp(-initial_rate):.5f}")
print(f"median time = {median:.4f} us")
print(f"1/e time = {efold:.4f} us")
print(f"mean lifetime = {mean_time:.3f} us")
print(f"sampled mean = {inverse.mean():.3f} +- {mean_error:.3f} us")
print(f"sampled donors = {samples}, acceptors each = {acceptors}")
for t, (from_rates, from_waits) in sampled.items():
    print(f"sampled S({t:g} us): rates {from_rates:.4f}, waits {from_waits:.4f}")
names = ("finite hole orbit (2 nm)", "growth pairing, unscreened",
         "no pairs closer than a", "acceptor depletion, at most")
for i, name in enumerate(names):
    print(f"{name}: S {changes[1.0][i]:+.2f}% (1 us), "
          f"{changes[10.0][i]:+.2f}% (10 us)")
print(f"pairing length at {growth_temperature:.0f} K = {pair_length:.2f} nm")
print(f"donor binding energy = {binding * 1e3:.2f} meV")
print(f"thermal ionization at {temperature:.0f} K = {thermal_rate:.1e} s^-1")
print(f"typical ion: {donor_spacing:.0f} nm away, "
      f"field {ion_field * 1e7:.0f} V/cm")
print(f"field ionization = {field_rate:.1e} s^-1")
print(f"donor-donor mixing probability at typical spacing = {mixing:.1e}")
print(f"N^(1/3) x radius: acceptors {N**(1/3) * hole_radius:.3f}, "
      f"donors {(donors_cm * 1e-21)**(1/3) * a:.3f}")
print(f"pair energy shift at r=a / photon energy = "
      f"{100 * coulomb / a / gap:.2f}%")
print("every check passed")
```

Running it gives:

```
donor Bohr radius a = 10.0 nm
a from mass 0.067 and permittivity 12.9: 10.19 nm
acceptor density N = 1.0e+16 cm^-3
donor density = 1.0e+14 cm^-3
contact rate W0 = 1.0e+08 s^-1
eta = 0.015708
typical acceptor distance = 28.79 nm
initial decay rate = 3.1416 us^-1
remainder of g at tau=5: 4.679e-05, bound 1.078e-04
t = 0.01 us: W0 t = 1, g = 1.8862, S = 0.97081
  decay rate k = 2.79983 us^-1, local power k t = 0.0280
  photon rate k S = 2.718e+00 us^-1 per donor
  empty sphere: radius 2.89 nm, S = 0.99899
t = 0.1 us: W0 t = 10, g = 13.4994, S = 0.80893
  decay rate k = 1.56109 us^-1, local power k t = 0.1561
  photon rate k S = 1.263e+00 us^-1 per donor
  empty sphere: radius 14.40 nm, S = 0.88245
t = 1 us: W0 t = 100, g = 55.7207, S = 0.41675
  decay rate k = 0.44771 us^-1, local power k t = 0.4477
  photon rate k S = 1.866e-01 us^-1 per donor
  empty sphere: radius 25.91 nm, S = 0.48250
t = 10 us: W0 t = 1000, g = 152.8950, S = 0.09057
  decay rate k = 0.09059 us^-1, local power k t = 0.9059
  photon rate k S = 8.204e-03 us^-1 per donor
  empty sphere: radius 37.42 nm, S = 0.11128
t = 100 us: W0 t = 10000, g = 329.4383, S = 0.00566
  decay rate k = 0.01531 us^-1, local power k t = 1.5306
  photon rate k S = 8.659e-05 us^-1 per donor
  empty sphere: radius 48.94 nm, S = 0.00738
long-time g at 1 us = 55.7207
exponential with initial rate, 1 us: 0.04321
median time = 0.6433 us
1/e time = 1.3042 us
mean lifetime = 4.721 us
sampled mean = 4.624 +- 0.114 us
sampled donors = 20000, acceptors each = 400
sampled S(0.1 us): rates 0.8073, waits 0.8077
sampled S(1 us): rates 0.4135, waits 0.4112
sampled S(10 us): rates 0.0897, waits 0.0887
finite hole orbit (2 nm): S +5.77% (1 us), +8.35% (10 us)
growth pairing, unscreened: S -6.58% (1 us), -12.68% (10 us)
no pairs closer than a: S +4.28% (1 us), +4.28% (10 us)
acceptor depletion, at most: S +0.88% (1 us), +2.43% (10 us)
pairing length at 900 K = 1.44 nm
donor binding energy = 5.58 meV
thermal ionization at 2 K = 1.0e-06 s^-1
typical ion: 134 nm away, field 62 V/cm
field ionization = 2.3e-36 s^-1
donor-donor mixing probability at typical spacing = 4.3e-08
N^(1/3) x radius: acceptors 0.043, donors 0.046
pair energy shift at r=a / photon energy = 0.74%
every check passed
```
